# Slotboom-de Graaff band-gap narrowing in silicon at 1e19 per cubic centimetre

**Question**

A uniform region of p-type silicon at $T=300$ K contains $N=10^{19}\ \mathrm{cm^{-3}}$ acceptors. Assume that all are ionized and that there are no donors, so that the hole density is $p=N$ to very good accuracy. The original Slotboom-de Graaff expression for the apparent band-gap narrowing is

$$\Delta E=V_1\left[L+\sqrt{L^2+C}\right],\qquad L=\ln\frac{N}{N_0},$$

with $V_1=9$ meV, $N_0=10^{17}\ \mathrm{cm^{-3}}$ and $C=0.5$. The logarithm is natural, and $\Delta E$ is positive when the gap shrinks. The three constants are empirical: they were fitted to minority-carrier transport in the p-type bases of transistors and are taken here as given. The thermal energy is $kT=25.852$ meV. For absolute densities use the round value $n_i=10^{10}\ \mathrm{cm^{-3}}$ for undoped silicon.

The effective intrinsic density $n_{ie}$ is defined by the equilibrium product $pn=n_{ie}^2$, where $n$ is the electron density.

## Part (a): from a narrower gap to a larger intrinsic density

*Using Boltzmann statistics and fixed effective densities of states, find $n_{ie}/n_i$ in terms of $\Delta E$. Does it matter how the narrowing is shared between the two band edges?*

**Answer.** Let $E_c$ and $E_v$ be the band edges of undoped silicon, $E_g=E_c-E_v$ its gap, $E_F$ the Fermi level, and $N_c$, $N_v$ the effective densities of states. Let the conduction edge fall by $a\,\Delta E$ and the valence edge rise by $(1-a)\,\Delta E$. The shifted edges are

$$E_c'=E_c-a\,\Delta E,\qquad E_v'=E_v+(1-a)\,\Delta E,$$

and the carrier densities are

$$n=N_c\,e^{-(E_c'-E_F)/kT},\qquad p=N_v\,e^{-(E_F-E_v')/kT}.$$

In the product the Fermi level cancels:

$$pn=N_cN_v\,e^{-(E_c'-E_v')/kT}.$$

The difference of the edges is $E_c'-E_v'=E_g-a\,\Delta E-(1-a)\,\Delta E=E_g-\Delta E$, so $a$ cancels too. Since $n_i^2=N_cN_v\,e^{-E_g/kT}$,

$$n_{ie}^2=n_i^2\,e^{\Delta E/kT},\qquad \frac{n_{ie}}{n_i}=e^{\Delta E/2kT}.$$

The factor 2 in the second exponent comes from the square root. The sharing of the shift has no effect on $pn$. It does affect the position of $E_F$ relative to the original band edges, and so the electrostatic potential at a junction with a differently doped region.

## Part (b): the narrowing

*Evaluate $\Delta E$, and verify the result by an equation that contains no square root.*

**Answer.** The doping ratio is $N/N_0=100$, so

$$L=\ln 100=4.60517,\qquad \sqrt{L^2+C}=\sqrt{21.7076}=4.65914.$$

Therefore

$$\Delta E=9\ \mathrm{meV}\times(4.60517+4.65914)=9\ \mathrm{meV}\times 9.26431=83.38\ \mathrm{meV},$$

or 0.0834 eV.

For the verification, put $x=\Delta E/V_1$. Then $x-L=\sqrt{L^2+C}$, and squaring gives

$$x^2-2Lx+L^2=L^2+C\quad\Longrightarrow\quad x^2-2Lx-C=0.$$

The product of the two roots is $-C<0$, so just one root is positive, and that is the one required. With $x=9.26431$, the terms are $x^2=85.83$ and $2Lx=85.33$. Their difference is $0.50$, which equals $C$ to the digits kept.

The second decimal of $\Delta E$ is useful for following the arithmetic, but the fit does not determine the narrowing so finely. As a physical statement the result is about 83 meV within this fit.

## Part (c): the enhancement and the minority density

*Find $n_{ie}/n_i$, $n_{ie}^2/n_i^2$ and the equilibrium electron density with and without narrowing.*

**Answer.** The two exponents are

$$\frac{\Delta E}{kT}=\frac{83.38}{25.852}=3.225,\qquad \frac{\Delta E}{2kT}=1.613.$$

Hence

$$\frac{n_{ie}}{n_i}=e^{1.613}=5.02,\qquad \frac{n_{ie}^2}{n_i^2}=e^{3.225}=25.2,$$

and $n_{ie}=5.0\times10^{10}\ \mathrm{cm^{-3}}$.

This $n_{ie}$ is not the electron density of the doped region. The electron density follows from $pn=n_{ie}^2$ with $p=N$:

$$n=\frac{n_{ie}^2}{N}=25.16\times\frac{(10^{10})^2}{10^{19}}\ \mathrm{cm^{-3}}=252\ \mathrm{cm^{-3}}.$$

Without narrowing it would be $10\ \mathrm{cm^{-3}}$. The hole density is pinned by the acceptors, so the whole increase of the product appears in the electrons: they gain the factor 25, not 5.

The exponential also sets the accuracy. A small change $\delta$ in $\Delta E$ changes $n_{ie}^2$ by the relative amount $\delta/kT$, so 1 meV corresponds to about 4% in the minority density.

## Part (d): limits of the expression

*Find the leading behaviour for $N\gg N_0$ and $N\ll N_0$, and the value at $N=N_0$. How much does $C$ contribute at $10^{19}\ \mathrm{cm^{-3}}$?*

**Answer.** For $L>0$ and $L^2\gg C$, expand the root:

$$\sqrt{L^2+C}=L\sqrt{1+\frac{C}{L^2}}\approx L+\frac{C}{2L}.$$

This gives

$$\Delta E\approx 2V_1L+\frac{V_1C}{2L}.$$

At the given doping the terms are $82.89$ meV and $0.49$ meV, with the sum $83.38$ meV. The logarithm supplies nearly everything, and $C$ adds about half a millielectronvolt.

At $N=N_0$ we have $L=0$ and $\Delta E=V_1\sqrt C=6.36$ meV. Here $C$ supplies the whole result.

For $N\ll N_0$, $L$ is negative and the two terms in the bracket nearly cancel. Multiplying and dividing by $\sqrt{L^2+C}-L$ removes the cancellation:

$$L+\sqrt{L^2+C}=\frac{(L^2+C)-L^2}{\sqrt{L^2+C}-L}=\frac{C}{\sqrt{L^2+C}+|L|}\approx\frac{C}{2|L|}.$$

Thus $\Delta E\approx V_1C/(2|L|)$, which tends to zero as it should, though only logarithmically. At $10^{15}\ \mathrm{cm^{-3}}$ it is $0.49$ meV and $n_{ie}/n_i=1.009$, which is negligible for most purposes. The constant $C$ thus joins a nearly vanishing narrowing at low doping smoothly to a logarithmic rise at high doping.

## Part (e): does more doping still suppress the minority carriers?

*Find the local power law of the minority density at $10^{19}\ \mathrm{cm^{-3}}$, and decide whether this density can ever rise with $N$ at 300 K according to the fit.*

**Answer.** Since $dL/d\ln N=1$,

$$\frac{d\,\Delta E}{d\ln N}=V_1\left[1+\frac{L}{\sqrt{L^2+C}}\right]=V_1\,\frac{\sqrt{L^2+C}+L}{\sqrt{L^2+C}}=\frac{\Delta E}{\sqrt{L^2+C}}.$$

At the given doping this is $83.38/4.65914=17.90$ meV per unit of $\ln N$.

From $\ln n_{ie}^2=\ln n_i^2+\Delta E/kT$, the local exponent in $n_{ie}^2\propto N^{s}$ is

$$s=\frac{1}{kT}\frac{d\,\Delta E}{d\ln N}=\frac{17.90}{25.852}=0.692.$$

Because $n=n_{ie}^2/N$, the minority density varies locally as $N^{s-1}=N^{-0.308}$. Without narrowing it would vary as $N^{-1}$.

The bracket in the slope is less than 2 for every $N$, so the slope stays below $2V_1=18$ meV. This is less than $kT$ at 300 K, hence $s<1$ and the minority density falls with doping throughout. The fall is weak, however. At $10^{18}\ \mathrm{cm^{-3}}$ the fit gives $n_{ie}/n_i=2.271$ and therefore

$$n=2.271^2\times100\ \mathrm{cm^{-3}}=516\ \mathrm{cm^{-3}}.$$

A tenfold increase of doping, to $10^{19}\ \mathrm{cm^{-3}}$, lowers this only to $252\ \mathrm{cm^{-3}}$, about half. Such a weakening matters for the emitter of a transistor, which is doped heavily in order to limit the density of minority carriers injected into it from the base. The present fit was made for p-type bases, however, and its numbers should not be carried over to an n-type or more heavily doped emitter.

## Part (f): why the narrowing is called apparent

*Suppose a calculation treats the holes with Fermi-Dirac statistics. Find, to leading order in $p/N_v$, the gap reduction $\Delta E_{\rm true}$ that it needs in order to reproduce the same $pn$. Estimate the difference for a parabolic-band model with $N_v=2\times10^{19}\ \mathrm{cm^{-3}}$.*

**Answer.** Let $E_c'$ and $E_v'$ now denote the edges after the shift $\Delta E_{\rm true}$, and define $\eta=(E_v'-E_F)/kT$. The hole density is $p=N_vF(\eta)$, with

$$F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{1+e^{x-\eta}}.$$

The electrons are few, so Boltzmann statistics still holds for them. Their distance from the Fermi level is

$$E_c'-E_F=(E_c'-E_v')+(E_v'-E_F)=E_g-\Delta E_{\rm true}+\eta kT,$$

so that

$$pn=N_cN_v\,e^{-E_g/kT}\,e^{\Delta E_{\rm true}/kT}\,F(\eta)\,e^{-\eta}.$$

Equating this to $n_i^2e^{\Delta E/kT}$ and taking the logarithm gives

$$\Delta E_{\rm true}=\Delta E+kT\,[\eta-\ln F(\eta)].$$

For $\eta<0$ the Fermi factor can be expanded as $e^{\eta-x}-e^{2(\eta-x)}+\dots$. With $\int_0^\infty\sqrt x\,e^{-mx}dx=\sqrt\pi/(2m^{3/2})$, the first two terms are

$$F(\eta)\approx e^\eta\left(1-\frac{e^\eta}{2^{3/2}}\right).$$

Therefore $\eta-\ln F\approx e^\eta/2^{3/2}$. To this order $e^\eta$ may be replaced by $p/N_v$, and

$$\Delta E_{\rm true}-\Delta E\approx\frac{kT}{2^{3/2}}\,\frac{p}{N_v}=\frac{25.852\times0.5}{2.828}\ \mathrm{meV}=4.57\ \mathrm{meV}.$$

Solving $p=N_vF(\eta)$ numerically gives $\eta=-0.518$ and a difference of $4.54$ meV, so the leading order suffices here. The model needs a gap reduction of about 88 meV to produce an apparent narrowing of 83 meV. The sign has a simple origin: the Pauli principle forces the Fermi level closer to the valence band, or into it, than Boltzmann statistics would for the same $p$. This moves it away from the conduction band and lowers $n$.

If the apparent 83.38 meV were inserted directly into the Fermi-Dirac calculation, the degeneracy effect would be counted twice. The model then gives $pn/n_i^2=21.1$ instead of $25.2$, which is 16% too low relative to the intended value.

The result was tested by solving charge neutrality in a two-band model with $N_c=3\times10^{19}\ \mathrm{cm^{-3}}$ and an undoped gap of 1.10 eV. With the leading-order correction supplied, the apparent narrowing came out as $83.41$ meV. The excess of 0.03 meV over the fit is the difference between the corrections 4.57 and 4.54 meV. Placing the shift in either band, or dividing it equally, gave the same $pn$. These round band parameters show the size of the effect; they are not a precise description of silicon.

**Range of validity.** The value of $\Delta E$ inherits the assumptions used to extract it from transport. In a uniform base of width $W$, with low injection and negligible recombination, the electron density falls linearly from $(n_{ie}^2/N)e^{qV/kT}$ at the emitter side to nearly zero at the collector side. Here $q$ is the elementary charge and $V$ the forward voltage. The diffusion current density is then

$$J=\frac{qD\,n_{ie}^2}{NW}\,e^{qV/kT}.$$

With $N$, $W$ and $V$ known, a measurement of $J$ thus yields the product $D\,n_{ie}^2$. The narrowing then follows from $\Delta E=kT\ln(n_{ie}^2/n_i^2)$, so a different assumed diffusion coefficient $D$ or a different $n_i$ gives a different narrowing. For this reason the constants should be used with transport parameters and a value of $n_i$ consistent with them. The round $n_i$ used above was not chosen in this way. The absolute densities in parts (c) and (e) are therefore illustrations: at fixed $\Delta E$ they scale as $n_i^2$, while the ratios $n_{ie}/n_i$ do not change. Nor should $\Delta E$ be read as the shift of an optical absorption edge, which also depends on which states are already filled. The numerical output below lists the values used here.

## Numbers as computed

```
Fit constant V1 = 9.0 meV
Fit constant N0 = 1.0e+17 cm^-3
Fit constant C = 0.5 (dimensionless)
Doping N = 1.0e+19 cm^-3
Temperature T = 300 K
Thermal energy kT = 25.852 meV
L = ln(N/N0) = 4.60517 (dimensionless)
L^2 + C = 21.7076 (dimensionless)
sqrt(L^2 + C) = 4.65914 (dimensionless)
L + sqrt(L^2 + C) = 9.26431 (dimensionless)
Apparent narrowing dE = 83.38 meV
Apparent narrowing, converted = 0.0834 eV
Leading term 2*V1*L = 82.89 meV
Next term V1*C/(2L) = 0.49 meV
dE/kT = 3.2252 (dimensionless)
dE/(2kT) = 1.6126 (dimensionless)
Enhancement n_ie/n_i = 5.016 (dimensionless)
Enhancement n_ie^2/n_i^2 = 25.16 (dimensionless)
Round reference n_i = 1.0e+10 cm^-3
Effective n_ie = 5.016e+10 cm^-3
Minority density, no narrowing = 10.0 cm^-3
Minority density, with narrowing = 251.6 cm^-3
Slope d(dE)/d(ln N) = 17.90 meV
Local power s in n_ie^2 ~ N^s = 0.692 (dimensionless)
Local power s-1 of minority density = -0.308 (dimensionless)
Table: N = 1e+15 cm^-3, dE = 0.49 meV, n_ie/n_i = 1.009
Table: N = 1e+17 cm^-3, dE = 6.36 meV, n_ie/n_i = 1.131
Table: N = 1e+18 cm^-3, dE = 42.40 meV, n_ie/n_i = 2.271
Table: N = 1e+19 cm^-3, dE = 83.38 meV, n_ie/n_i = 5.016
Model Nc = 3.0e+19 cm^-3
Model Nv = 2.0e+19 cm^-3
Model undoped gap = 1.10 eV
Model reduced Fermi level eta = -0.5176 (dimensionless)
Statistics correction, first order = 4.57 meV
Statistics correction, full = 4.54 meV
Model true narrowing, dE + full = 87.92 meV
Model apparent narrowing from neutrality = 83.41 meV
pn factor if dE is used with Fermi-Dirac = 21.11 (dimensionless)
```
